**Triplet splitting of four coupled vacancy dangling bonds**

Four orthonormal hybrids with site energy zero are coupled pairwise by \(-t\), which gives one level at \(-3t\) and three at \(+t\). Strengthening two opposite pairs to \(-(t+\delta)\) moves the triplet to \(t-\delta\) (once) and \(t+\delta\) (twice), and the lowest level to \(-3t-\delta\); \(\eta\) denotes an extra strengthening of the other four pairs. The program asserts these levels through the symbolic characteristic polynomial, numerical diagonalization and direct multiplication of the level vectors. It also asserts that no doublet survives when the strengthened pairs share an atom, and that the stated atomic displacements reproduce the assumed couplings. For \(t=0.50\) eV and \(\delta=0.10\) eV, the output shows a splitting of 0.20 eV and a four-electron energy gain of 0.40 eV. With a rough on-site repulsion \(U=4\) eV, exact diagonalization of the four-site Hubbard model reduces that gain to 0.17 eV. The remaining output gives rough estimates of hybrid overlap, elastic cost, zero-point motion and temperature for a carbon vacancy in diamond. The overlap figures hold only for the minimal STO-3G basis, whose orbital tails are too compact: larger bases give an overlap of about 0.22 instead of 0.12 and a decay length of about 0.85 Å instead of 0.53 Å, so these figures do not support the chosen coupling decay length of 0.50 Å.

## Verification by program

```python
"""Four vacancy dangling bonds: splitting of the triplet by a tetragonal change.

Result under test: with site energy 0 and all six pair elements equal to -t,
the levels are -3t (once) and +t (three times). If the two opposite pairs
(0,1) and (2,3) become -(t+delta), the triplet gives exactly one level at
t-delta and two at t+delta, while the lowest level moves to -3t-delta.
eta denotes an extra strengthening of the other four (cross) pairs.
Energies are in eV and lengths in angstrom. The example uses rough
parameters for a carbon vacancy in diamond, except that t and delta are
illustrative: an LDA estimate for an unrelaxed (CH3)4 cluster gives t of
about 1.1 eV.
"""
from itertools import combinations
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh
from pyscf import gto

OPPOSITE_PAIRS = ((0, 1), (2, 3))


def bond_matrix(t, delta=0.0, eta=0.0, strong_pairs=OPPOSITE_PAIRS):
    """Hamiltonian assembled pair by pair from the definition."""
    h = np.zeros((4, 4))
    for i, j in combinations(range(4), 2):
        extra = delta if (i, j) in strong_pairs else eta
        h[i, j] = h[j, i] = -(t + extra)
    return h


def one_body(h, n):
    """One-body operator and site occupations for n same-spin electrons."""
    states = list(combinations(range(4), n))
    index = {s: k for k, s in enumerate(states)}
    matrix = np.zeros((len(states), len(states)))
    for col, state in enumerate(states):
        for place in range(n):
            for target in range(4):
                new = list(state)
                new[place] = target
                if len(set(new)) < n:
                    continue
                swaps = sum(new[i] > new[j]
                            for i, j in combinations(range(n), 2))
                row = index[tuple(sorted(new))]
                matrix[row, col] += (-1) ** swaps * h[target, state[place]]
    occupation = np.array([[float(i in s) for s in states] for i in range(4)])
    return matrix, occupation


def hubbard_ground(h, repulsion, n_up, n_down):
    """Lowest energy and mean double occupancy per site."""
    up, occ_up = one_body(h, n_up)
    down, occ_down = one_body(h, n_down)
    double = sum(np.diag(np.kron(occ_up[i], occ_down[i])) for i in range(4))
    full = (np.kron(up, np.eye(len(down))) + np.kron(np.eye(len(up)), down)
            + repulsion * double)
    energy, vectors = np.linalg.eigh(full)
    ground = vectors[:, 0]
    return energy[0], ground @ double @ ground / 4


# ---- symbolic test: determinant from the matrix against the stated levels
ts, ds, es, x = sp.symbols("t delta eta x", real=True)
symbolic = sp.zeros(4, 4)
for i, j in combinations(range(4), 2):
    symbolic[i, j] = symbolic[j, i] = -(
        ts + (ds if (i, j) in OPPOSITE_PAIRS else es))
determinant = (x * sp.eye(4) - symbolic).det(method="berkowitz")
stated = ((x + 3*ts + ds + 2*es) * (x - ts + ds - 2*es) * (x - ts - ds)**2)
assert sp.expand(determinant - stated) == 0

# ---- numerical tests, including delta far from small
for t_try, d_try in ((0.7, 0.02), (0.5, 0.1), (0.3, 2.0)):
    found = np.linalg.eigvalsh(bond_matrix(t_try, d_try))
    expected = [-3*t_try - d_try, t_try - d_try, t_try + d_try, t_try + d_try]
    assert np.allclose(found, expected, atol=1e-12)

t, delta = 0.50, 0.10
before = np.linalg.eigvalsh(bond_matrix(t))
after = np.linalg.eigvalsh(bond_matrix(t, delta))
assert np.allclose(before, [-3*t, t, t, t], atol=1e-12)
shifts = after - before
assert abs(shifts.sum()) < 1e-12
assert np.isclose(shifts[1:].mean(), delta / 3)

# stated level vectors, tested by direct multiplication
for vector, energy in (([1, 1, 1, 1], -3*t - delta),
                       ([1, 1, -1, -1], t - delta),
                       ([1, -1, 0, 0], t + delta),
                       ([0, 0, 1, -1], t + delta)):
    v = np.array(vector, float)
    assert np.allclose(bond_matrix(t, delta) @ v, energy * v, atol=1e-12)

# pure tetragonal part: the mean coupling is unchanged
tetragonal = np.linalg.eigvalsh(bond_matrix(t, 2*delta/3, -delta/3)) - before
assert np.allclose(tetragonal, [0, -4*delta/3, 2*delta/3, 2*delta/3],
                   atol=1e-12)

# two pairs sharing an atom: no doublet survives
adjacent = np.linalg.eigvalsh(
    bond_matrix(t, delta, strong_pairs=((0, 1), (0, 2)))) - before
assert np.min(np.diff(adjacent[1:])) > 0.1 * delta

# four electrons fill the two lowest levels
gain = 2 * (before[:2].sum() - after[:2].sum())
gain_tetragonal = -2 * tetragonal[:2].sum()
assert np.isclose(gain, 4*delta)
assert np.isclose(gain_tetragonal, 8*delta/3)

# ---- geometry: which atomic motion produces this change
lattice, decay = 3.57, 0.50
corners = np.array([[1, 1, 1], [-1, -1, 1], [1, -1, -1], [-1, 1, -1]], float)
ideal = corners * lattice / 4


def distances(positions):
    return np.linalg.norm(positions[:, None] - positions[None, :], axis=2)


edge = distances(ideal)[0, 1]


def matrix_from_positions(positions):
    h = -t * np.exp(-(distances(positions) - edge) / decay)
    np.fill_diagonal(h, 0.0)
    return h


shortening = decay * np.log(1 + delta / t)
inward = shortening / edge
outward = np.sqrt(2 - (1 - inward)**2) - 1
distorted = ideal * np.array([1 - inward, 1 - inward, 1 + outward])
assert np.isclose(distances(distorted)[0, 2], edge)
assert np.allclose(np.linalg.eigvalsh(matrix_from_positions(distorted)), after)
atom_move = np.linalg.norm(distorted[0] - ideal[0])
axial_move = abs(distorted[0, 2] - ideal[0, 2])

# motion in the plane only: cross pairs shorten as well
planar = ideal * np.array([1 - inward, 1 - inward, 1])
h_planar = matrix_from_positions(planar)
eta_planar = -h_planar[0, 2] - t
levels_planar = np.linalg.eigvalsh(h_planar)
split_planar = levels_planar[2] - levels_planar[1]
assert np.isclose(split_planar, 2 * (delta - eta_planar))

# ---- overlap of carbon sp3 hybrids in a minimal basis
hybrids = np.zeros((20, 4))
for i in range(4):
    hybrids[5*i + 1, i] = 0.5
    hybrids[5*i + 2:5*i + 5, i] = -0.5 * corners[i]


def hybrid_overlap(positions):
    mol = gto.M(atom=[["C", tuple(p)] for p in positions], basis="sto-3g",
                unit="Angstrom", verbose=0)
    return hybrids.T @ mol.intor("int1e_ovlp") @ hybrids


overlap_ideal = hybrid_overlap(ideal)
assert np.allclose(np.diag(overlap_ideal), 1, atol=1e-4)
overlap = overlap_ideal[0, 1]
assert 0 < overlap < 1
step = 0.002
s_far = hybrid_overlap(ideal * (1 + step))[0, 1]
s_near = hybrid_overlap(ideal * (1 - step))[0, 1]
overlap_decay = 2 * step * edge / np.log(s_near / s_far)
assert 0.5 < overlap_decay / decay < 2      # the decay length is only rough
levels_overlap = eigh(bond_matrix(t, delta), hybrid_overlap(distorted),
                      eigvals_only=True)
split_overlap = levels_overlap[2] - levels_overlap[1]

# ---- electron repulsion: exact four-site, four-electron Hubbard model
repulsion = 4.0
h0, h1 = bond_matrix(t), bond_matrix(t, delta)
free0, _ = hubbard_ground(h0, 0.0, 2, 2)
free1, free_double = hubbard_ground(h1, 0.0, 2, 2)
free_triplet, _ = hubbard_ground(h1, 0.0, 3, 1)
assert np.isclose(free0 - free1, gain)
assert np.isclose(free_double, 0.25)
assert np.isclose(free_triplet - free1, after[2] - after[1])
# strong repulsion must approach the spin model of a tetrahedron
strong = 1000 * t
assert np.isclose(hubbard_ground(h0, strong, 2, 2)[0], -12*t**2/strong,
                  rtol=0.01)
corr0, _ = hubbard_ground(h0, repulsion, 2, 2)
corr1, corr_double = hubbard_ground(h1, repulsion, 2, 2)
corr_triplet, _ = hubbard_ground(h1, repulsion, 3, 1)
gain_corr = corr0 - corr1
assert 0 < gain_corr < gain
assert corr_double < free_double

# ---- elastic cost, zero-point motion and temperature
stiffness = 30.0
elastic = 4 * 0.5 * stiffness * atom_move**2
stiffness_si = stiffness * const.e / const.angstrom**2
omega = np.sqrt(stiffness_si / (12 * const.atomic_mass))
quantum = const.hbar * omega / const.e
spread = np.sqrt(const.hbar / (2 * 12 * const.atomic_mass * omega)) \
    / const.angstrom
kelvin = const.k / const.e
splitting = after[2] - after[1]
hartree = const.physical_constants["Hartree energy in eV"][0]


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("coupling t (chosen)", t, "eV", 2)
show("strengthening delta (chosen)", delta, "eV", 2)
show("a1 before", before[0], "eV")
show("t2 before (three levels)", before[1], "eV")
show("a1 after", after[0], "eV")
show("b2 after", after[1], "eV")
show("e after (two levels)", after[2], "eV")
show("b2 shift", shifts[1], "eV")
show("e shift", shifts[2], "eV")
show("mean triplet shift", shifts[1:].mean(), "eV")
show("b2-e splitting", splitting, "eV")
show("b2-e splitting", splitting / hartree, "hartree", 6)
show("pure tetragonal b2 shift", tetragonal[1], "eV")
show("pure tetragonal e shift", tetragonal[2], "eV")
for number, value in enumerate(adjacent[1:], 1):
    show(f"adjacent pairs, triplet shift {number}", value, "eV")
show("four-electron gain", gain, "eV")
show("tetragonal part of gain", gain_tetragonal, "eV")
show("lattice constant (rough)", lattice, "angstrom", 2)
show("coupling decay length (rough)", decay, "angstrom", 2)
show("undistorted pair distance", edge, "angstrom", 3)
show("pair shortening", shortening, "angstrom")
show("axial outward move per atom", axial_move, "angstrom")
show("total move per atom", atom_move, "angstrom")
show("planar motion: eta", eta_planar, "eV")
show("planar motion: splitting", split_planar, "eV")
show("hybrid overlap, STO-3G", overlap, "", 3)
show("overlap decay length, STO-3G", overlap_decay, "angstrom", 3)
show("splitting with overlap", split_overlap, "eV")
show("repulsion U (rough)", repulsion, "eV", 1)
show("gain with U", gain_corr, "eV")
show("double occupancy per site, U=0", free_double)
show("double occupancy per site, with U", corr_double)
show("singlet-triplet gap, U=0", free_triplet - free1, "eV")
show("singlet-triplet gap, with U", corr_triplet - corr1, "eV")
show("stiffness per atom (rough)", stiffness, "eV/angstrom^2", 1)
show("elastic cost, four atoms", elastic, "eV")
show("vibrational quantum", quantum, "eV")
show("zero-point spread per direction", spread, "angstrom")
for temperature in (300, 1100):
    thermal = kelvin * temperature
    show(f"kT at {temperature} K", thermal, "eV")
    print(f"exp(-splitting/kT) at {temperature} K: "
          f"{np.exp(-splitting / thermal):.2e}")
print("success")
```

It prints:

```
coupling t (chosen): 0.50 eV
strengthening delta (chosen): 0.10 eV
a1 before: -1.5000 eV
t2 before (three levels): 0.5000 eV
a1 after: -1.6000 eV
b2 after: 0.4000 eV
e after (two levels): 0.6000 eV
b2 shift: -0.1000 eV
e shift: 0.1000 eV
mean triplet shift: 0.0333 eV
b2-e splitting: 0.2000 eV
b2-e splitting: 0.007350 hartree
pure tetragonal b2 shift: -0.1333 eV
pure tetragonal e shift: 0.0667 eV
adjacent pairs, triplet shift 1: -0.0347 eV
adjacent pairs, triplet shift 2: -0.0000 eV
adjacent pairs, triplet shift 3: 0.1371 eV
four-electron gain: 0.4000 eV
tetragonal part of gain: 0.2667 eV
lattice constant (rough): 3.57 angstrom
coupling decay length (rough): 0.50 angstrom
undistorted pair distance: 2.524 angstrom
pair shortening: 0.0912 angstrom
axial outward move per atom: 0.0311 angstrom
total move per atom: 0.0552 angstrom
planar motion: eta: 0.0473 eV
planar motion: splitting: 0.1055 eV
hybrid overlap, STO-3G: 0.120
overlap decay length, STO-3G: 0.533 angstrom
splitting with overlap: 0.2556 eV
repulsion U (rough): 4.0 eV
gain with U: 0.1711 eV
double occupancy per site, U=0: 0.2500
double occupancy per site, with U: 0.0391
singlet-triplet gap, U=0: 0.2000 eV
singlet-triplet gap, with U: 0.2335 eV
stiffness per atom (rough): 30.0 eV/angstrom^2
elastic cost, four atoms: 0.1827 eV
vibrational quantum: 0.1022 eV
zero-point spread per direction: 0.0413 angstrom
kT at 300 K: 0.0259 eV
exp(-splitting/kT) at 300 K: 4.37e-04
kT at 1100 K: 0.0948 eV
exp(-splitting/kT) at 1100 K: 1.21e-01
success
```
